# Can an oxidation curve show where the slow-diffusion layer sits?

**Question**

I have thickness against time for dry oxidation of silicon, starting from about 1 nm of oxide. The thin oxide grows faster than the linear-parabolic law that fits my later points. A model in which O$_2$ diffuses slowly in a layer a couple of nanometres wide, next to the silicon, fits the whole curve very well. I assumed steady diffusion, constant solubility and a first-order reaction at the interface.

May I conclude that the slow layer is at the silicon interface? A colleague suggests that it could equally be at the outer surface. I would expect that to give a different curve, because the growing end of the oxide is the silicon end. If the curve cannot decide, what could?

**Answer**

Your colleague is right. Under the assumptions you list, a slow layer at the outer surface with the same profile gives the same thickness at every time. Your fit supports a function, diffusivity against distance, but it does not say from which end the distance is measured.

**The two hypotheses**

Let $X$ be the oxide thickness, $s$ the distance from the silicon interface and $u=X-s$ the distance from the outer surface. Take one positive function $f$ and place it in two ways:

$$
D=f(s)\quad\text{(interface profile)},\qquad D=f(u)\quad\text{(surface profile)}.
$$

In both cases the profile keeps its shape relative to its own boundary as the oxide thickens. Temperature, gas pressure, starting thickness and interface kinetics are the same in the two cases. The equations below contain no dimensional constants of nature, so they hold in atomic units or any other consistent set.

**The flux through a given thickness**

Let $C(s)$ be the concentration of dissolved O$_2$, and count the flux $J$ as positive towards the silicon. The concentration rises with $s$, so Fick's law reads

$$
J=D\,\frac{dC}{ds}.
$$

No O$_2$ is trapped or consumed inside the oxide, and the concentration profile is taken to adjust quickly compared with growth. Then $J$ does not depend on $s$. Dividing by $D$ and integrating from the interface to the outer surface gives

$$
C(X)-C(0)=J\int_0^X\frac{ds}{D}.
$$

The outer surface is in equilibrium with the gas, so $C(X)=C^*$. The interface reaction is first order, $J=kC(0)$, so $C(0)=J/k$. Inserting both,

$$
C^*=J\left[\frac1k+\int_0^X\frac{ds}{D}\right]\equiv J\,T(X).
$$

$T$ is a total resistance: the reaction and all slices of oxide act in series.

For the interface profile the integral is

$$
R(X)=\int_0^X\frac{dy}{f(y)} .
$$

For the surface profile, substitute $u=X-s$. Then $ds=-du$, and the limits $s=0,X$ become $u=X,0$:

$$
\int_0^X\frac{ds}{f(X-s)}=-\int_X^0\frac{du}{f(u)}=\int_0^X\frac{du}{f(u)}=R(X).
$$

The minus sign reverses the limits, and the two resistances are equal at every thickness. The order of resistors in series does not affect the current.

**From equal flux to equal histories**

Let $N$ be the number of O$_2$ molecules built into unit volume of SiO$_2$. Growth by $dX$ uses $N\,dX$ molecules per unit area, which the flux supplies in time $dt$. Hence

$$
N\frac{dX}{dt}=J=\frac{C^*}{T(X)},\qquad
t=\frac{N}{C^*}\int_{X_0}^{X}T(X')\,dX'.
$$

Since $T>0$, this relation gives one thickness for each time. The same $T(X)$ and the same $X_0$ therefore give the same $X(t)$.

Your point about the growing end has a simple resolution. With a surface profile, new oxide forms at distance $X$ from the surface, so the added slice has diffusivity $f(X)$. With an interface profile, the slow region travels with the interface, and the net change is one more slice with diffusivity $f(X)$ at the far end. The added resistance is $dX/f(X)$ in both cases.

**What the curve does determine**

Rearranging the growth law and differentiating,

$$
T(X)=\frac{C^*}{N\,dX/dt},\qquad \frac{dT}{dX}=\frac1{f(X)}.
$$

If $C^*/N$ is known, the curve gives $f(y)$ for $y$ between the starting and final thicknesses. If it is not known, the curve gives the product $fC^*/N$. Below the starting thickness it gives only the sum $1/k+R(X_0)$. Someone who assumes an interface layer and someone who assumes a surface layer recover the same $f$, and each finds a perfect fit.

**A layer like yours**

Choose

$$
\frac1{f(y)}=\frac{1+(g-1)e^{-y/L}}{D_\infty},\qquad g>1,
$$

where $D_\infty$ applies far from the layer, $L$ is its width and $g$ is the slowing factor at its boundary. Since $\int_0^X e^{-y/L}dy=L(1-e^{-X/L})$,

$$
D_\infty T=\ell+X+E\left(1-e^{-X/L}\right),\qquad
\ell=\frac{D_\infty}{k},\quad E=(g-1)L.
$$

The lengths $\ell$ and $E$ are the thicknesses of ordinary oxide that would have the resistance of the reaction and of the complete slow layer. With $\varepsilon=C^*/N$, integrating $T$ term by term gives

$$
\varepsilon D_\infty t=\frac{X^2-X_0^2}{2}+(\ell+E)(X-X_0)
-EL\left(e^{-X_0/L}-e^{-X/L}\right).
$$

The last term comes from $-E\int_{X_0}^{X}e^{-X'/L}dX'$.

Two limits show how the layer appears in a growth curve.

- For $X\ll L$, $1-e^{-X/L}\approx X/L$, so $D_\infty T\approx\ell+gX$. The film behaves as uniformly slow oxide.
- For $X\gg L$, $D_\infty T\approx\ell+E+X$. This is a linear-parabolic law in which the slow layer adds $E$ to the apparent reaction length. A layer at the outer surface can therefore look like a slow reaction at the silicon.

The late law, extended back to small $X$, charges the film for a complete slow layer. A thin film contains only part of it, and its resistance is smaller by $Ee^{-X/L}/D_\infty$. Its growth is therefore faster than the extended law, wherever the layer sits. In this model, your early excess growth is no evidence for an interface layer.

**Numbers for dry oxidation**

I take 1273 K and 760 Torr, with rough typical inputs $D_\infty=7\times10^{-9}$ cm$^2$/s and $C^*=5\times10^{16}$ cm$^{-3}$. The reaction rate and the slow layer are choices, not measured properties: $k=3.5\times10^{-3}$ cm/s, $g=31$ and $L=2$ nm. Then

$$
\ell=\frac{7\times10^{-9}}{3.5\times10^{-3}}\ \text{cm}=20\ \text{nm},\qquad
E=30\times2\ \text{nm}=60\ \text{nm}.
$$

Their sum, 80 nm, is of the same order as the apparent reaction length that ordinary linear-parabolic fits give near this temperature, which varies with crystal orientation and data set. Such fits count the resistance of any slow layer as part of the reaction, so the $k$ chosen here is larger than the one they report.

With $N=2.205\times10^{22}$ cm$^{-3}$, $\varepsilon=2.267\times10^{-6}$. Since $D_\infty=4.2\times10^7$ nm$^2$/min, $\varepsilon D_\infty=95.2$ nm$^2$/min. At the starting thickness of 1 nm,

$$
D_\infty T=20+1+60(1-e^{-1/2})=44.6\ \text{nm},\qquad
\frac{dX}{dt}=\frac{95.2}{44.6}=2.1\ \text{nm/min}.
$$

The late law extended to 1 nm gives $95.2/(20+60+1)=1.2$ nm/min.

To test the steady-flux argument, I also solved the time-dependent diffusion equation in the growing oxide, starting with no dissolved O$_2$ in it. The two placements were solved separately:

| Time (min) | Interface profile (nm) | Surface profile (nm) | Formula (nm) |
|---:|---:|---:|---:|
| 1 | 2.67 | 2.67 | 2.67 |
| 3 | 5.21 | 5.21 | 5.21 |
| 10 | 12.79 | 12.79 | 12.79 |
| 30 | 31.45 | 31.45 | 31.45 |

The final thickness is about 31 nm, or 310 angstrom. The largest difference between the two computed histories is $1.2\times10^{-5}$ nm, far below anything a thickness measurement could use. At the times in the table, both differ from the formula by at most 0.004 nm, because the computation uses a finite grid.

Differentiating these two curves, with no other information than $C^*/N$, gives $f(4\ \text{nm})=1.38\times10^{-9}$ cm$^2$/s from each. The value put in was $7\times10^{-9}/(1+30e^{-2})=1.38\times10^{-9}$ cm$^2$/s. From these smooth computed curves the function is recovered well, and its location is not recovered at all. Measured thicknesses should be fitted with a smooth law first, because differentiating twice strongly amplifies noise.

**What differs inside the oxide**

The concentrations are not the same. For an interface profile, integrate Fick's law from the interface to $s$ and use $C(0)=J/k$, $J=C^*/T$:

$$
\frac{C}{C^*}=\frac{1/k+R(s)}{T}.
$$

For a surface profile, integrate from the outer surface inwards. The concentration falls by $JR(u)$, so

$$
\frac{C}{C^*}=1-\frac{R(u)}{T}.
$$

In a 10 nm oxide, $D_\infty T=89.6$ nm, and at the middle $D_\infty R=5+60(1-e^{-2.5})=60.1$ nm. The middle concentration is $(20+60.1)/89.6=0.89$ of $C^*$ for the interface layer and $1-60.1/89.6=0.33$ for the surface layer. A slow layer keeps the oxide upstream of it well supplied and the oxide downstream of it depleted.

The dissolved amounts are $4.1\times10^{10}$ and $2.0\times10^{10}$ cm$^{-2}$. They differ by a factor of two, but the 10 nm film contains $2.2\times10^{16}$ cm$^{-2}$ of built-in O$_2$. The difference between the two dissolved amounts, $2.0\times10^{10}$ cm$^{-2}$, is about one part in a million of the oxygen present.

This also shows when the steady-flux argument fails. Filling new oxide with dissolved O$_2$ takes a flux of order $C^*dX/dt$, while growth takes $N\,dX/dt$. The correction is of relative order $C^*/N$. If I raise this ratio artificially to 0.1 and shorten the time so that the product of ratio and time is unchanged, the final thicknesses become 30.3 nm for the interface profile and 30.8 nm for the surface profile. At this ratio the O$_2$ left dissolved in newly made oxide matters, so the diffusive flux at the interface is taken as $kC(0)+C(0)\,dX/dt$, with $N\,dX/dt=kC(0)$. Dropping the second term would give 30.7 and 31.2 nm. The equality is thus a property of small storage, which holds very well here.

**If the solubility is not uniform**

Let the local equilibrium concentration be $C^*S(s)$ and write $C=C^*S(s)a(s)$. At equilibrium $a$ is uniform and there is no flux, so the driving force is the gradient of $a$:

$$
J=C^*DS\frac{da}{ds},\qquad a(X)=1,\qquad J=kC^*S(0)a(0).
$$

Integrating gives $1-a(0)=(J/C^*)\int_0^X ds/(DS)$. Replacing $a(0)$ by $J/[kC^*S(0)]$ and solving for $C^*/J$,

$$
T=\frac1{kS(0)}+\int_0^X\frac{ds}{D(s)S(s)}.
$$

If $S$ stays tied to the interface while the slow layer is moved, the product $DS$ changes and so does the integral. As an example, let $S=1-0.5e^{-s/L}$, which halves the solubility at the silicon. After 30 min the oxide is 22.5 nm thick with the slow layer at the interface and 25.9 nm with it at the surface. Low diffusivity and low solubility cost more when they coincide.

If $D$ and $S$ are mirrored together, the integral is unchanged, but the reaction term generally changes because $S(0)$ does.

Even with non-uniform solubility, a good fit of an interface profile does not show that the slow layer is at the interface. Suppose $S(s)$ and $k$ are known but $f$ is not. Whenever the measured $T$ rises with $X$, the interface profile $f(X)=1/[S(X)\,dT/dX]$, with the same initial resistance, reproduces the data. If $T$ rises throughout, ruling out the interface from the curve needs independent knowledge of $f$, or at least a bound on it. In the example above, the interface profile that mimics the surface layer needs $f\approx2D_\infty$ near 7 nm. With a deeper dip, $S=1-0.7e^{-s/L}$, the surface layer makes $T$ fall over a range of thickness, and then no interface profile fits.

**What an etch-back can decide**

Remove a depth $h$ from the outer surface, leaving thickness $Y$, and oxidize again. There are three cases.

1. An interface profile is untouched by the etch, so the resistance is $1/k+R(Y)$.
2. A surface profile that re-forms at the new surface also gives $1/k+R(Y)$.
3. A slow surface layer may instead be a permanent property of the first-grown oxide. New oxide forms beneath it, so it stays outermost and behaves as a surface profile until it is etched. Afterwards the remaining oxide spans original depths $h$ to $h+Y$, and

$$
T=\frac1k+R(h+Y)-R(h),
$$

$$
D_\infty T=\ell+Y+E\left(e^{-h/L}-e^{-(h+Y)/L}\right).
$$

Take the 31.4 nm film and etch 10 nm, which leaves 21.4 nm. In the third case the slow layer now contributes at most $60e^{-5}=0.4$ nm to $D_\infty T$, instead of nearly 60 nm. After 10 min of regrowth at the same temperature and pressure, the thickness is 30.4 nm in each of the first two cases and 40.1 nm in the third.

Among these three hypotheses, fast regrowth points to a permanent surface layer. If the etch was deeper than $L$ and the change expected in the third case exceeds your measurement error, unchanged regrowth excludes that case, but leaves the interface profile and the re-forming surface profile undecided. The expected change is smaller in thick films. Slowness shared between the interface and a permanent surface layer would give an intermediate result. To separate those, you need a measurement that resolves depth, or independent evidence of what causes the slow diffusion.

**How far this carries over to a real furnace**

A thickness of tens of nanometres is the right order for dry oxidation near 1000 °C, but the agreement is not evidence for the chosen layer. Some neglected effects are small for these inputs. With a rough gas diffusivity of 2 cm$^2$/s across 1 cm of gas, transport to the surface adds $3\times10^{-4}$ nm to $\ell=20$ nm. An error of 1 K shifts the 30 min thickness by about 0.2 nm, if all rates share a rough activation energy of 1.2 eV. The linear rate constant of dry oxidation usually has a higher one, near 2 eV, so the real shift can be somewhat larger. The continuum description is coarser: the mean spacing of SiO$_2$ units is 0.36 nm, so the layer is five or six units wide and the starting oxide about three.

The most exposed assumption is that an interface profile stays steady. Oxide made at the interface must lose its slowness as the interface moves away. Near the end of the run, the oxide thickens by $L$ in 2.3 min. If the slowness came from a strained structure that relaxes by viscous flow, a rough viscosity of $10^{15}$ Pa s and shear modulus of $3\times10^{10}$ Pa would give a relaxation time of about 560 min. The viscosity could be wrong by a large factor, and the slowness may have another origin. But if none of the oxide recovered, $D_\infty T$ would be $\ell+gX$ throughout, and the 30 min thickness would be 13 nm instead of 31 nm. The two placements would then no longer share one profile, and their histories would differ. The same holds, to a smaller degree, if the slowness fades quickly but at a rate set by the age of the oxide: the width of the interface layer then changes with the growth rate.

For your data, I would report the fitted $f(y)$ with its uncertainty and say that $y$ may be measured from either boundary. The slowness may even be shared: if part of the extra resistance $1/f(y)-1/D_\infty$ is measured from the silicon and the rest from the outer surface, the total resistance and the curve are unchanged. All this rests on your assumption of a constant $k$, since a reaction resistance that rises suitably with thickness could give the same curve with uniform $D$. The values used here are listed in the numerical output below.

## Numbers as computed

```
Temperature: 1273 K
O2 pressure: 760 Torr
Far diffusivity, rough input: 7.00e-09 cm2/s
Dissolved O2, rough input: 5.00e+16 cm^-3
Interface reaction rate, rough input: 3.50e-03 cm/s
O2 built into oxide: 2.205e+22 cm^-3
Storage ratio C/N: 2.267e-06 (no unit)
Slow-layer factor g: 31 (no unit)
Slow-layer width L: 2.0 nm
Reaction length D/k: 20.00 nm
Excess length (g-1)L: 60.0 nm
Starting thickness: 1.0 nm
1 min, interface/surface/closed law: 2.667 / 2.667 / 2.667 nm
3 min, interface/surface/closed law: 5.207 / 5.207 / 5.207 nm
10 min, interface/surface/closed law: 12.795 / 12.795 / 12.794 nm
30 min, interface/surface/closed law: 31.451 / 31.451 / 31.447 nm
Final thickness, closed law: 314.5 angstrom
Largest history gap, real storage: 1.2e-05 nm
Starting growth rate: 2.135 nm/min
Late law extended to start: 1.176 nm/min
True f at 4 nm: 1.383e-09 cm2/s
Recovered f at 4 nm, interface run: 1.381e-09 cm2/s
Recovered f at 4 nm, surface run: 1.381e-09 cm2/s
Steady comparison thickness: 10 nm
Total resistance length there: 89.60 nm
Middle C/C*, interface layer: 0.894 (no unit)
Middle C/C*, surface layer: 0.329 (no unit)
Dissolved O2, interface layer: 4.078e+10 cm^-2
Dissolved O2, surface layer: 2.038e+10 cm^-2
Exaggerated storage ratio: 0.1 (no unit)
Its final thickness, interface layer: 30.349 nm
Its final thickness, surface layer: 30.828 nm
Etched depth: 10 nm
Thickness after etch: 21.447 nm
Regrowth time: 10 min
Regrown, interface profile: 30.438 nm
Regrown, re-formed surface profile: 30.438 nm
Regrown, frozen layer removed: 40.062 nm
Relative solubility at interface: 0.50 (no unit)
Solubility recovery width: 2.0 nm
30 min, reduced solubility, D interface: 22.545 nm
30 min, reduced solubility, D surface: 25.884 nm
Activation energy, rough input: 1.2 eV
30 min thickness shift for +1 K: 0.221 nm
Gas diffusivity, rough input: 2.0 cm2/s
Gas boundary layer, rough input: 1.0 cm
Neglected gas resistance length: 3.0e-04 nm
Mean spacing of SiO2 units: 0.357 nm
Oxide viscosity, rough input: 1e+15 Pa s
Shear modulus, rough input: 3e+10 Pa
Viscous relaxation time: 556 min
Time for front to advance L at end: 2.34 min
30 min thickness if all oxide stays slow: 13.030 nm
```
